\section*{Deep-trench MOSFET: what happens to the resistance under the trench floor if I change the gate drive, the floor width or the feeding?}

\textbf{Question.} I am modelling an n-channel silicon trench MOSFET whose gate extends down along the drift mesa to the trench floor. With the gate on, electrons arrive at both bottom corners, spread along the accumulation layer under the floor, and go straight down through a thin drift slab to the drain. My assumed values are:
\begin{itemize}
\item accumulation-layer sheet resistance $R_{\rm sh}=5000\ \Omega$ per square;
\item half-width of the floor $L=2\ \mu$m;
\item slab resistivity $\rho=5\ \Omega\,$cm and thickness $t=1\ \mu$m.
\end{itemize}
How does the resistance from the corners to the drain respond if, one at a time, I (a) double the gate overdrive, (b) double the floor width, or (c) remove the channel on one wall, so that only one corner is fed? Does it halve in (a) and (b), and double in (c)?

\bigskip
\textbf{Answer.} None of the three. For your values, (a) lowers it by 5.7\%, (b) lowers it by 34\%, and (c) raises it by 31\%.

\subsection*{Premises}

The drain is an equipotential, the slab conducts only vertically, and $R_{\rm sh}$ is uniform. The slab then has the vertical specific resistance $r_v=\rho t$. By symmetry, no current crosses the middle of the floor when both corners are fed, so one half can be treated alone. Let $R$ be its resistance from corner to drain, and $W$ the device width, measured along the trench.

\subsection*{First, by reasoning}

Suppose the layer potential hardly varies. Every column under the floor then takes the same current, and the layer current falls linearly from $I_0$ at the corner to zero at $x=L$. The power lost in the layer is
\begin{equation}
P=\frac{R_{\rm sh}}{W}\int_0^L I_0^2\left(1-\frac{x}{L}\right)^2dx=\frac{R_{\rm sh}L}{3W}\,I_0^2 .
\end{equation}
The layer therefore counts with one third of its end-to-end resistance, in addition to the columns:
\begin{equation}
RW\approx\frac{r_v}{L}+\frac{R_{\rm sh}L}{3}.
\end{equation}
Here the two terms are 25.0 and 3.33 $\Omega\,$mm. The columns dominate.

\textbf{(a) More overdrive.} Take the accumulation charge as proportional to overdrive and the mobility as fixed. Doubling the overdrive then halves $R_{\rm sh}$, but this acts on the small term alone. Estimate: a fall of 5.9\%.

\textbf{(b) Wider floor.} New columns in parallel lower $R$. They are reached through a longer layer, however, so the first term halves while the second doubles. Estimate: a fall of 32\%.

\textbf{(c) One corner fed.} Now compare the whole floor before and after. The columns are the same, but one corner must supply all of them over a length $2L$. The layer term of the whole floor rises from $R_{\rm sh}L/6$ to $2R_{\rm sh}L/3$, a factor of four. Estimate: a rise of 35\%.

\subsection*{Then, by calculation}

Drop the assumption of a nearly constant potential. Let $V(x)$ be the magnitude of the voltage between layer and drain, and $I(x)$ the magnitude of the layer current. Ohm's law and current conservation give
\begin{equation}
\frac{dV}{dx}=-\frac{R_{\rm sh}}{W}I,\qquad
\frac{dI}{dx}=-\frac{W}{r_v}V,\qquad I(L)=0 .
\end{equation}
With $V(0)=V_0$, the solution is
\begin{equation}
V(x)=V_0\,\frac{\cosh[(L-x)/L_T]}{\cosh(L/L_T)},\qquad L_T=\sqrt{\frac{r_v}{R_{\rm sh}}} .
\end{equation}
Dividing $V(0)$ by $I(0)$ yields
\begin{equation}
RW=R_{\rm sh}L_T\coth\frac{L}{L_T}.
\end{equation}
For $L\ll L_T$, $\coth u\approx 1/u+u/3$ returns the two-term estimate. For $L\gg L_T$, $RW$ saturates at $\sqrt{R_{\rm sh}r_v}$.

Your values give $L_T=3.16\ \mu$m, so $u=L/L_T=0.632$, and $RW=28.2\ \Omega\,$mm for each half.

\textbf{(a)} Halving $R_{\rm sh}$ stretches $L_T$ by $\sqrt2$, so
\begin{equation}
\frac{R_{\rm new}}{R}=\frac{1}{\sqrt2}\,\frac{\tanh u}{\tanh(u/\sqrt2)} .
\end{equation}
$RW$ becomes 26.6 $\Omega\,$mm, a fall of 5.7\%.

\textbf{(b)} Replacing $L$ by $2L$ gives
\begin{equation}
\frac{R_{\rm new}}{R}=\frac{\coth 2u}{\coth u}=\frac{1+\tanh^2u}{2}.
\end{equation}
$RW$ becomes 18.5 $\Omega\,$mm, a fall of 34\%.

\textbf{(c)} Before the change, two halves in parallel gave $R/2$. Afterwards, a single layer of length $2L$ is fed at one end, with no current crossing the other corner. The whole-floor resistance is therefore multiplied by
\begin{equation}
\frac{R(2L)}{R(L)/2}=1+\tanh^2u ,
\end{equation}
a rise of 31\%.

\subsection*{If the floor were much wider than $L_T$}

The same formulas with $u\gg1$ change the answers. Doubling the overdrive now lowers $R$ by a factor $\sqrt2$, that is by 29\%. Doubling the width leaves $R$ at its saturated value, because the added columns lie beyond the reach of the current. Losing one corner doubles the whole-floor resistance, since each corner was feeding its own region, of extent about $L_T$. Your guess for (c) belongs to this limit; your guess for (b) belongs to the opposite one, $u\to0$. Your guess for (a) is reached in neither.